## Tilted lines in conical mounting: a cross-polarised signal linear in the tilt

**Geometry.** The right-handed axes have $x$ across the lines, $y$ along them and $z$ pointing into the wafer. Vacuum fills $z<0$, a grating periodic in $x$ fills $0<z<d$, and a homogeneous isotropic substrate of relative permittivity $\varepsilon_\mathrm{sub}$ fills $z>d$. All media are linear, local and non-magnetic. Fields vary as $e^{-i\omega t}$. With $k_0=2\pi/\lambda$ and $\mathbf h=Z_0\mathbf H$, where $Z_0$ is the impedance of vacuum, Maxwell's equations read

$$\nabla\times\mathbf E=ik_0\mathbf h,\qquad \nabla\times\mathbf h=-ik_0\,\varepsilon\,\mathbf E. \tag{1}$$

The grating has a scalar permittivity that is independent of $y$. It is obtained by shearing a symmetric upright profile $\varepsilon_\mathrm u$ through the tilt angle $\theta$:

$$\varepsilon(x,z;\theta)=\varepsilon_\mathrm u(x-z\tan\theta,\,z),\qquad \varepsilon_\mathrm u(-x,z)=\varepsilon_\mathrm u(x,z). \tag{2}$$

A positive tilt displaces the bottom of the profile toward $+x$. Angles in formulas are in radians.

**Illumination.** A plane wave arrives at the angle of incidence $\varphi$ in the $yz$ plane, which is parallel to the lines. With $\beta=\sin\varphi$ and $c=\cos\varphi$, the incident and specular wave vectors are $k_0(0,\beta,c)$ and $k_0(0,\beta,-c)$. All diffraction orders share $k_y=k_0\beta$, so the propagating reflected orders lie on a cone about the $y$ axis: the mounting is conical.

**Polarisation.** For both waves we choose $\hat{\mathbf s}=\hat{\mathbf x}$ and $\hat{\mathbf p}=\hat{\mathbf s}\times\hat{\mathbf k}$. The s amplitude of a wave is then its $E_x$, and the p amplitude is its $h_x$. The Jones matrix $J$ maps the incident amplitudes $a=(a_p,a_s)^T$ at $z=0$ to the specular amplitudes $a'$:

$$a'=Ja,\qquad J=\begin{pmatrix}r_{pp}&r_{ps}\\ r_{sp}&r_{ss}\end{pmatrix}.$$

The first index names the outgoing polarisation. At $z=0$ the two waves together have the tangential fields

$$E_x=a_s+a_s',\quad h_y=c\,(a_s-a_s'),\quad h_x=a_p+a_p',\quad E_y=-c\,(a_p-a_p'). \tag{3}$$

We assume that the diffraction problem has a unique solution, that no order has $k_z=0$ in the vacuum or in the substrate, and that $J$ is a smooth function of $\theta$ near zero.

### Problem 1. Parity in the tilt

Show that the co-polarised amplitudes are even in $\theta$ and the cross-polarised amplitudes are odd.

**Solution.** Reflect the structure and the field in the plane $x=0$. Since $\mathbf E$ is a polar vector and $\mathbf h$ an axial one, the reflected fields are $(-E_x,E_y,E_z)$ and $(h_x,-h_y,-h_z)$, evaluated at $(-x,y,z)$. They solve (1) in the reflected structure, which by (2) is

$$\varepsilon(-x,z;\theta)=\varepsilon_\mathrm u(x+z\tan\theta,\,z)=\varepsilon(x,z;-\theta).$$

The incident and specular wave vectors have no $x$ component and are unchanged. Their p amplitudes $h_x$ keep their signs, and their s amplitudes $E_x$ change sign. With $\sigma_2=\mathrm{diag}(1,-1)$, the grating of tilt $-\theta$ therefore turns the input $\sigma_2a$ into the output $\sigma_2J(\theta)a$. Uniqueness gives

$$J(-\theta)=\sigma_2\,J(\theta)\,\sigma_2. \tag{4}$$

Conjugation by $\sigma_2$ keeps the diagonal entries and reverses the other two. Thus $r_{pp}$ and $r_{ss}$ are even, while $r_{sp}$ and $r_{ps}$ are odd and vanish for the upright profile.

### Problem 2. A reciprocity identity

Two structures, labelled $a$ and $b$, share the period, the depth and the substrate. Their permittivities $\varepsilon_a$ and $\varepsilon_b$ are independent of $y$ and may be symmetric tensors. Structure $b$ is also invariant under $y\to-y$, which requires its $xy$ and $yz$ components to vanish. The structures are lit with the Jones vectors $a$ and $b$. Prove that

$$b^T\left(J_a-J_b^T\right)a=\frac{ik_0}{2c}\int_0^d\left\langle\bar{\mathbf E}^b\cdot(\varepsilon_a-\varepsilon_b)\,\mathbf E^a\right\rangle dz, \tag{5}$$

where $\langle\ \rangle$ is the average over one period in $x$, the bar denotes the mirror image in the plane $y=0$, and the dot product involves no complex conjugation.

**Solution.** The mirror image of field $b$ is $\bar{\mathbf E}^b=(E_x^b,-E_y^b,E_z^b)$ and $\bar{\mathbf h}^b=(-h_x^b,h_y^b,-h_z^b)$, evaluated at $(x,-y,z)$. It solves (1) in structure $b$ and varies as $e^{-ik_0\beta y}$. Equation (1) and the symmetry of the tensors give the Lorentz reciprocity relation

$$\nabla\cdot\left(\mathbf E^a\times\bar{\mathbf h}^b-\bar{\mathbf E}^b\times\mathbf h^a\right)=-ik_0\,\bar{\mathbf E}^b\cdot(\varepsilon_a-\varepsilon_b)\,\mathbf E^a.$$

The vector in brackets is independent of $y$ and periodic in $x$. Its normal component is built from tangential fields and is continuous at material boundaries. Averaging over a period therefore leaves

$$\frac{dW}{dz}=-ik_0\left\langle\bar{\mathbf E}^b\cdot(\varepsilon_a-\varepsilon_b)\,\mathbf E^a\right\rangle, \tag{6}$$

where, with all fields taken at $y=0$,

$$W=\left\langle E_x^ah_y^b+E_y^ah_x^b-E_x^bh_y^a-E_y^bh_x^a\right\rangle.$$

Outside the grating, expand both fields in diffraction orders. The average pairs order $m$ of one field with order $-m$ of the other. These two orders have the same $k_z^2$, because the incident wave has $k_x=0$.

Consider a pair in which both waves travel or decay away from the grating. Its contribution to $W$ is proportional to $e^{2ik_zz}$ with $k_z\ne0$. The pair by itself obeys (6) with a vanishing right-hand side, so the same contribution is independent of $z$. It must be zero.

Every pair in the substrate is of this kind, so $W(d)=0$. In the vacuum the incident and specular waves remain, and (3) gives

$$W(0)=2c\left(b^Ta'-a^Tb'\right)=2c\,b^T\left(J_a-J_b^T\right)a.$$

Integrating (6) from $0$ to $d$ yields (5).

### Problem 3. Equality of the cross-polarised amplitudes

Relate $r_{sp}$ to $r_{ps}$, and write down the form of $J$ at small tilt.

**Solution.** A scalar permittivity that is invariant under translation along $y$ is also invariant under $y\to-y$. The grating can therefore serve as both structures in (5). The right-hand side vanishes for arbitrary $a$ and $b$, so $J=J^T$:

$$r_{sp}=r_{ps}. \tag{7}$$

The proof used neither the left-right symmetry of the profile nor a real permittivity, so (7) holds for asymmetric and absorbing lines too. Reversing the convention for $\hat{\mathbf p}$ of the specular wave would change the sign of $r_{ps}$ and leave $r_{sp}$ unchanged. The equality $|r_{sp}|=|r_{ps}|$ holds with either choice.

Combining (4) and (7) with smoothness gives

$$\begin{aligned}r_{pp}&=r_p+O(\theta^2),\qquad r_{ss}=r_s+O(\theta^2),\\ r_{sp}&=r_{ps}=\kappa\,\theta+O(\theta^3).\end{aligned} \tag{8}$$

Here $r_p$ and $r_s$ belong to the upright grating. The single complex number $\kappa$ describes the whole first-order response of $J$ to the tilt.

### Problem 4. The Mueller matrix

Define the Stokes parameters of a Jones vector $a$ by $S_j=a^\dagger\sigma_ja$, with

$$\sigma_1=\begin{pmatrix}1&0\\0&1\end{pmatrix},\quad\sigma_2=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\quad\sigma_3=\begin{pmatrix}0&1\\1&0\end{pmatrix},\quad\sigma_4=\begin{pmatrix}0&-i\\i&0\end{pmatrix},$$

so that $S_4=2\,\mathrm{Im}(a_p^*a_s)$. Find the parity of the four $2\times2$ blocks of the Mueller matrix $M$, and the slopes of the off-diagonal blocks at zero tilt.

**Solution.** Since $aa^\dagger=\tfrac12\sum_kS_k\sigma_k$, the Mueller matrix is

$$M_{jk}=\tfrac12\,\mathrm{tr}\left(\sigma_jJ\sigma_kJ^\dagger\right).$$

Conjugation by $\sigma_2$ keeps $\sigma_1$ and $\sigma_2$ and reverses $\sigma_3$ and $\sigma_4$. By (4), the two diagonal blocks are then even in $\theta$ and the two off-diagonal blocks are odd. The diagonal blocks carry no information on the sign of the tilt.

The diagonal entries of $J\sigma_3J^\dagger$ are $2\,\mathrm{Re}(r_{pp}r_{ps}^*)$ and $2\,\mathrm{Re}(r_{ss}r_{sp}^*)$. Those of $J\sigma_4J^\dagger$ are $2\,\mathrm{Im}(r_{pp}r_{ps}^*)$ and $-2\,\mathrm{Im}(r_{ss}r_{sp}^*)$. Their half sums and half differences form the upper right block. Transposing inside the trace shows that the lower left block follows on exchanging $r_{sp}$ and $r_{ps}$, with a minus sign for the index 4 because $\sigma_4^T=-\sigma_4$. For any Jones matrix, therefore,

$$\begin{aligned}M_{13}+iM_{24}&=r_{pp}r_{ps}^*+r_{ss}r_{sp}^*, & M_{23}+iM_{14}&=r_{pp}r_{ps}^*-r_{ss}r_{sp}^*,\\ M_{31}-iM_{42}&=r_{pp}r_{sp}^*+r_{ss}r_{ps}^*, & M_{32}-iM_{41}&=r_{pp}r_{sp}^*-r_{ss}r_{ps}^*.\end{aligned} \tag{9}$$

With (7) this gives, at any tilt,

$$M_{31}=M_{13},\quad M_{32}=M_{23},\quad M_{41}=-M_{14},\quad M_{42}=-M_{24}. \tag{10}$$

Now normalise, $m_{jk}=M_{jk}/M_{11}$. By (8), $M_{11}=R_0+O(\theta^2)$, where $R_0=\tfrac12(|r_p|^2+|r_s|^2)$ is taken to be nonzero. The off-diagonal elements become $m_{jk}=g_{jk}\,\theta+O(\theta^3)$, with

$$g_{13}+ig_{24}=\frac{(r_p+r_s)\,\kappa^*}{R_0},\qquad g_{23}+ig_{14}=\frac{(r_p-r_s)\,\kappa^*}{R_0}. \tag{11}$$

Because $|r_p+r_s|^2+|r_p-r_s|^2=4R_0$, the vector $\mathbf g=(g_{13},g_{23},g_{14},g_{24})$ has the length

$$|\mathbf g|=\frac{2|\kappa|}{\sqrt{R_0}}. \tag{12}$$

Whenever $\kappa\ne0$, each off-diagonal block is thus linear in a small tilt. The cross-polarised reflectance $|r_{sp}|^2$ is quadratic. The linear signal arises because (9) multiplies a cross-polarised amplitude by a co-polarised one.

### Problem 5. A fine grating as a tilted uniaxial film

Let the grating consist of lines of real permittivity $\varepsilon_L>1$, which fill a fraction $f$ of the period and are separated by empty trenches with parallel walls. Take the limit in which the period is small compared with the depth and with the wavelength in the lines. Find the effective permittivity, and equations that determine $J$ at any tilt.

**Solution.** The walls have the unit normal $\boldsymbol\nu=(\cos\theta,0,-\sin\theta)$. In this limit the field is uniform across each line and each trench. The components of $\mathbf E$ along the walls are common to both, so averaging $\varepsilon\mathbf E$ gives the arithmetic mean of the permittivities. The component of $\varepsilon\mathbf E$ along $\boldsymbol\nu$ is also common to both, so averaging $\mathbf E$ gives the harmonic mean:

$$\varepsilon_\parallel=f\varepsilon_L+1-f,\qquad \frac1{\varepsilon_\perp}=\frac f{\varepsilon_L}+1-f.$$

The grating acts as a homogeneous film with the tensor

$$\varepsilon=\varepsilon_\parallel\mathbb 1-\Delta\,\boldsymbol\nu\boldsymbol\nu^T,\qquad \Delta=\varepsilon_\parallel-\varepsilon_\perp=\frac{f(1-f)(\varepsilon_L-1)^2}{f+(1-f)\,\varepsilon_L}. \tag{13}$$

Its nonzero components are $\varepsilon_{xx}=\varepsilon_\parallel-\Delta\cos^2\theta$, $\varepsilon_{yy}=\varepsilon_\parallel$, $\varepsilon_{zz}=\varepsilon_\parallel-\Delta\sin^2\theta$ and $\varepsilon_{xz}=\varepsilon_{zx}=\Delta\sin\theta\cos\theta$. The reflection $x\to-x$ reverses $\theta$, and $y\to-y$ leaves the tensor unchanged. Equations (4) and (7) therefore hold for the film.

For fields proportional to $e^{ik_0\beta y}$, the $z$ components of (1) give

$$h_z=-\beta E_x,\qquad E_z=\frac{\beta h_x-\varepsilon_{xz}E_x}{\varepsilon_{zz}}. \tag{14}$$

The other four equations, written for $F=(E_x,h_y,h_x,E_y)^T$, become

$$\frac{dF}{dz}=ik_0GF,\qquad G=\begin{pmatrix}0&1&0&0\\ \varepsilon_{xx}-\dfrac{\varepsilon_{xz}^2}{\varepsilon_{zz}}-\beta^2&0&\dfrac{\beta\varepsilon_{xz}}{\varepsilon_{zz}}&0\\ 0&0&0&-\varepsilon_\parallel\\ -\dfrac{\beta\varepsilon_{xz}}{\varepsilon_{zz}}&0&\dfrac{\beta^2}{\varepsilon_{zz}}-1&0\end{pmatrix}. \tag{15}$$

The substrate carries outgoing waves of amplitudes $T_s$ and $T_p$. Their $k_z$ is $k_0q_\mathrm{sub}$, where $q_\mathrm{sub}=\sqrt{\varepsilon_\mathrm{sub}-\beta^2}$ has non-negative real and imaginary parts. Continuity of $F$ requires

$$F(0)=e^{-ik_0dG}\left(T_s,\ q_\mathrm{sub}T_s,\ T_p,\ -\frac{q_\mathrm{sub}}{\varepsilon_\mathrm{sub}}T_p\right)^T. \tag{16}$$

With $F(0)$ from (3), these are four linear equations for $a_p'$, $a_s'$, $T_p$ and $T_s$, and they determine $J$.

### Problem 6. The slope in closed form

Find $r_s$, $r_p$ and $\kappa$ for the film of Problem 5.

**Solution.** At $\theta=0$ the matrix $G$ splits into an s block and a p block. Let $w_s(z)$ be $E_x$ for unit s incidence, and let $w_p(z)$ be $h_x$ for unit p incidence. They obey $w_j''=-k_0^2q_j^2w_j$, with

$$q_s=\sqrt{\varepsilon_\perp-\beta^2},\qquad q_p=\sqrt{\varepsilon_\parallel-\beta^2}.$$

For a wave running toward $+z$, the ratio $h_y/E_x$ (s) or $-E_y/h_x$ (p) equals $c$ in the vacuum. In the film it is $Y_s=q_s$ or $Y_p=q_p/\varepsilon_\parallel$. In the substrate it is $Y_s^\mathrm{sub}=q_\mathrm{sub}$ or $Y_p^\mathrm{sub}=q_\mathrm{sub}/\varepsilon_\mathrm{sub}$. Define the reflection coefficients of the two boundaries and the phase thicknesses,

$$\rho_j=\frac{c-Y_j}{c+Y_j},\qquad \eta_j=\frac{Y_j-Y_j^\mathrm{sub}}{Y_j+Y_j^\mathrm{sub}},\qquad \delta_j=k_0q_jd.$$

Matching the tangential fields at $z=d$ and $z=0$ gives

$$\begin{aligned}w_j(z)&=t_j\left[e^{ik_0q_jz}+\eta_je^{ik_0q_j(2d-z)}\right],\\ t_j&=\frac{1+\rho_j}{1+\rho_j\eta_je^{2i\delta_j}},\qquad r_j=\frac{\rho_j+\eta_je^{2i\delta_j}}{1+\rho_j\eta_je^{2i\delta_j}}.\end{aligned} \tag{17}$$

In (5), let structure $a$ be the tilted film under p incidence and structure $b$ the upright film under s incidence. The left-hand side is then $r_{sp}$. To first order,

$$\varepsilon_a-\varepsilon_b=\Delta\,\theta\,(\hat{\mathbf x}\hat{\mathbf z}^T+\hat{\mathbf z}\hat{\mathbf x}^T).$$

Since this factor is already of order $\theta$, the field $\mathbf E^a$ may be replaced by that of the upright film, for which (14) gives $E_z=\beta w_p/\varepsilon_\parallel$. Hence

$$\kappa=\frac{ik_0\beta\Delta}{2c\,\varepsilon_\parallel}\int_0^dw_sw_p\,dz. \tag{18}$$

The product $w_sw_p$ is a sum of four exponentials. Each is integrated with $\int_0^de^{2i\Phi z/d}dz=d\,e^{i\Phi}\,\mathrm{sinc}\,\Phi$, where $\mathrm{sinc}\,\Phi=\sin\Phi/\Phi$. With $\Phi_\pm=\tfrac12(\delta_p\pm\delta_s)$ the result is

$$\kappa=\beta\,C\,K(\eta_p),\qquad C=\frac{ik_0d\,\Delta\,t_st_p\,e^{2i\Phi_+}}{2c\,\varepsilon_\parallel}, \tag{19}$$

$$K(\eta)=\left(e^{-i\Phi_+}+\eta_s\eta\,e^{i\Phi_+}\right)\mathrm{sinc}\,\Phi_++\left(\eta\,e^{i\Phi_-}+\eta_se^{-i\Phi_-}\right)\mathrm{sinc}\,\Phi_-.$$

The tilt couples the s wave to the $z$ component of the p wave. The slope therefore vanishes at normal incidence, where $\beta=0$. It also vanishes for $f=0$ and $f=1$, where $\Delta=0$.

### Problem 7. Separating tilt from an error in azimuth

The fine grating is turned about $z$ through a small angle $\psi$, so that $\boldsymbol\nu=(\cos\theta\cos\psi,\ \cos\theta\sin\psi,\ -\sin\theta)$. Find combinations of Mueller elements that respond to $\theta$ and not to $\psi$ in first order.

**Solution.** The reflection $x\to-x$ now reverses both angles, so $r_{pp}$ and $r_{ss}$ have no first-order change. The tensor (13) gains the first-order term $-\Delta\,\psi\,(\hat{\mathbf x}\hat{\mathbf y}^T+\hat{\mathbf y}\hat{\mathbf x}^T)$. Equation (5) still applies, with the upright, unturned film as structure $b$.

The new term couples $w_s$ to the component $E_y=iw_p'/(k_0\varepsilon_\parallel)$ of the p wave. In $r_{sp}$ the p wave is field $a$. In $r_{ps}$ it is the mirrored field $b$, whose $y$ component is reversed. To first order, therefore,

$$r_{sp}=\kappa\theta+\gamma\psi,\qquad r_{ps}=\kappa\theta-\gamma\psi, \tag{20}$$

$$\gamma=\frac{\Delta}{2c\,\varepsilon_\parallel}\int_0^dw_sw_p'\,dz=q_p\,C\,K(-\eta_p).$$

The last form follows because differentiating $w_p$ brings down $ik_0q_p$ and reverses the sign of its second term. The turned film is still reciprocal and independent of $y$, yet it violates (7) when $\gamma\psi\ne0$. The mirror plane $y=0$ is thus a necessary premise of Problem 3.

Insert (20) into (9). The part containing $\psi$ cancels in the four combinations

$$\boldsymbol\mu=\tfrac12\left(m_{13}+m_{31},\ m_{23}+m_{32},\ m_{14}-m_{41},\ m_{24}-m_{42}\right)=\mathbf g\,\theta. \tag{21}$$

The tilt cancels in the opposite combinations, for example

$$\tfrac12(m_{13}-m_{31})=g_\psi\,\psi,\qquad g_\psi=\frac{\mathrm{Re}\left[(r_s-r_p)\,\gamma^*\right]}{R_0}. \tag{22}$$

### Problem 8. Oxide trenches near a wafer edge

A model wafer carries parallel empty trenches in an oxide layer and is measured at $\lambda$ = 600 nm. The following parameters are assumed: a real oxide index of 1.45, a real substrate index of 4, a depth of 500 nm, an oxide fraction of 0.5 and an angle of incidence of 65°. The limit of Problem 5 is a premise of the model, and all results below are the model's.

The trench bottoms are displaced radially outward through the angle $\theta_r=\theta_e\,e^{-\ell/L}$, where $\ell$ is the distance from the wafer edge. The assumed values are $\theta_e$ = 1° and $L$ = 5 mm. The tilt is taken as uniform over the illuminated spot, and the outward radius makes the angle $\chi$ with the $x$ axis.

(a) Compute the slopes $g_{jk}$.

(b) Find the signal as a function of position, and compare the linear law with (16) at the largest tilt.

(c) A site returns the readings $m_{13}$ = −0.0021 and $m_{31}$ = −0.0013. Find the tilt and the error in azimuth.

(d) Each of the eight off-diagonal elements carries independent noise with an assumed standard deviation $u$ = 0.0002. How far from the edge does the tilt exceed three standard deviations of its estimate?

**Solution.** (a) The permittivities $\varepsilon_L$ and $\varepsilon_\mathrm{sub}$ are the squares of the indices. Problem 5 gives $\varepsilon_\parallel$ = 1.551, $\varepsilon_\perp$ = 1.355 and $\Delta$ = 0.196. The phase thicknesses are $\delta_s$ = 3.83 and $\delta_p$ = 4.47. Equations (17), (19) and (20) give:

| Quantity | Real part | Imaginary part |
|---|---|---|
| $r_p$ | −0.458 | 0.160 |
| $r_s$ | −0.487 | −0.562 |
| $\kappa$, per radian | 0.0913 | −0.0221 |
| $\gamma$, per radian | 0.314 | 0.110 |

With $R_0$ = 0.395, equations (10) and (11) give the slopes:

| Elements | Slope per radian | Slope per degree |
|---|---|---|
| $m_{13}=m_{31}$ | −0.196 | −0.00342 |
| $m_{23}=m_{32}$ | −0.0338 | −5.89 × 10⁻⁴ |
| $m_{14}=-m_{41}$ | 0.169 | 0.00295 |
| $m_{24}=-m_{42}$ | −0.146 | −0.00255 |

By (12), $|\mathbf g|$ = 0.00522 per degree.

(b) At depth $z$ the displacement is $z\tan\theta_r\,(\cos\chi,\sin\chi)$. Its $y$ part maps the lines onto themselves, so $\tan\theta=\tan\theta_r\cos\chi$. To first order, at $\psi=0$,

$$m_{jk}=g_{jk}\,\theta_e\,e^{-\ell/L}\cos\chi.$$

The signal has opposite signs at opposite edges of the wafer. It vanishes where the radius runs along the lines.

The largest positive tilt occurs at $\ell=0$ and $\chi=0$. There the linear law gives $m_{13}$ = −0.0034230, and the solution of (16) without expansion gives −0.0034227. The amplitude $r_{sp}$ from (16) differs from $\kappa\theta_e$ by a fraction 7.1 × 10⁻⁴ of the latter's modulus. The cross-polarised reflectance at this site is $|r_{sp}|^2$ = 2.7 × 10⁻⁶, less than a hundredth of $|M_{13}|$ = 0.0014.

(c) The half sum of the readings is −0.00170, and (21) gives $\theta$ = 0.50°. The trench bottoms are displaced toward $+x$, by $d\tan\theta$ = 4.3 nm. The half difference is −4.00 × 10⁻⁴. With $g_\psi$ = −0.00391 per degree, (22) gives $\psi$ = 0.10°. Dividing the single reading $m_{13}$ by $g_{13}$ would attribute the azimuth term to the tilt and give 0.61°.

(d) The four components of $\boldsymbol\mu$ are independent, and each has the variance $u^2/2$. The least-squares estimate from (21) is $\hat\theta=\mathbf g\cdot\boldsymbol\mu/|\mathbf g|^2$. By (12), its standard deviation is

$$u_\theta=\frac{u}{\sqrt2\,|\mathbf g|}=\frac{u\sqrt{R_0}}{2\sqrt2\,|\kappa|},$$

which equals 0.027°. Along the radius $\chi=0$, the tilt exceeds $3u_\theta$ for $\ell<L\ln[\theta_e/(3u_\theta)]$. Along this radius the off-diagonal Mueller blocks of the model thus resolve the tilt, with its sign, out to 12.5 mm from the wafer edge.